# Kay-Dunn coercive field of a ferroelectric film from needle-shaped nuclei

## 1. Scaling fixes the exponent

A ferroelectric film of thickness \(d\) and polarisation magnitude \(P\) is switched by a field of magnitude \(E\) that favours the opposite polarisation. Reversal starts in a thin needle of base radius \(r\) and length \(l\gg r\), standing on one electrode. Apart from numerical factors, its energy has three parts:

- a gain from the field, \(PE\,r^2l\);
- a wall cost, \(\sigma\,rl\), with \(\sigma\) the wall energy per area;
- a depolarisation cost, \(K\,r^4/l\), with \(K=P^2/(\varepsilon_0\varepsilon_a)\) and \(\varepsilon_a\) the relative permittivity across the polar axis.

The last form is derived in section 3, where a logarithm multiplying it is held constant. Lengths across and along the needle can then be given independent units \(R\) and \(Z\). With energy unit \(U\),

\[
[PE]=UR^{-2}Z^{-1},\quad [\sigma]=UR^{-1}Z^{-1},\quad [K]=UR^{-4}Z,\quad [d]=Z .
\]

Suppose the switching field depends on \(\sigma\), \(K\) and \(d\) alone, and write \(PE\propto\sigma^xK^yd^z\). Matching powers of \(U\), \(R\) and \(Z\) gives

\[
x+y=1,\qquad x+4y=2,\qquad -x+y+z=-1 ,
\]

so that \(y=1/3\), \(x=2/3\), \(z=-2/3\), and

\[
PE_c\propto \sigma^{2/3}K^{1/3}d^{-2/3}.
\]

Thickness must be the one extra quantity in the switching criterion. If the criterion contains a thermal energy instead, \(d\) drops out, as section 6 shows. The exponent therefore rests on a geometric hypothesis. The Kay-Dunn criterion used here is that, at the coercive field, the critical nucleus is as long as the film is thick.

## 2. Field and wall energies

The nucleus is half of a prolate spheroid, with radius \(\rho(z)=r\sqrt{1-z^2/l^2}\) at height \(z\). Its volume is

\[
V=\int_0^l\pi\rho^2dz=\pi r^2\left(l-\frac l3\right)=\frac{2\pi}{3}r^2l .
\]

For \(l\gg r\) the slope of the side can be neglected in its area:

\[
A\simeq\int_0^l2\pi\rho\,dz=2\pi r\,\frac{\pi l}{4}=\frac{\pi^2}{2}rl .
\]

Reversal changes the polarisation by \(2P\) along the field, which contributes \(-2PEV\). The wall contributes \(\sigma A\), with \(\sigma\) taken as independent of wall inclination. The two uniform states have equal energy at zero field, so there is no further bulk term.

## 3. Depolarisation energy

**The image.** The electrodes are ideal metals at fixed potentials. A polarisation normal to a metal surface has an image pointing the same way. The image therefore completes the half-spheroid to a full one with uniform polarisation difference \(2P\).

**The inner field is uniform.** Take first an isotropic medium of permittivity \(\varepsilon\) and an ellipsoid \(\mathbf x^TM\mathbf x=1\) with uniform charge density \(q\). Let \(s(\mathbf n)\) be the distance from an inner point \(\mathbf x\) to the surface along the unit vector \(\mathbf n\). Coulomb's \(1/s^2\) cancels the volume element's \(s^2\), so

\[
\mathbf E(\mathbf x)=-\frac{q}{4\pi\varepsilon}\int \mathbf n\,s(\mathbf n)\,d\Omega
=-\frac{q}{8\pi\varepsilon}\int\mathbf n\,[s(\mathbf n)-s(-\mathbf n)]\,d\Omega .
\]

The numbers \(s(\mathbf n)\) and \(-s(-\mathbf n)\) are the two roots of \((\mathbf x+s\mathbf n)^TM(\mathbf x+s\mathbf n)=1\). Their sum is \(-2\,\mathbf n^TM\mathbf x/\mathbf n^TM\mathbf n\), which is linear in \(\mathbf x\), and so is the field. A uniformly polarised ellipsoid is a positive and a negative charged ellipsoid, slightly displaced. The difference of their linear fields is uniform.

**Its size.** It suffices to find the field at the centre. For polarisation \(p\), the surface ring at \(z=lu\), with radius \(r\sqrt{1-u^2}\), carries charge \(2\pi r^2p\,u\,du\). The axial field is \(-Np/\varepsilon\), with

\[
N=\frac{r^2l}{2}\int_{-1}^{1}\frac{u^2du}{(r^2+f^2u^2)^{3/2}}
=\frac{r^2l}{f^3}\left[\operatorname{arsinh}\frac fr-\frac fl\right],\qquad f^2=l^2-r^2 .
\]

When \(l\gg r\), \(f\to l\) and \(\operatorname{arsinh}(f/r)\to\ln(2l/r)\), hence

\[
N\simeq\left(\frac rl\right)^2\left[\ln\frac{2l}{r}-1\right].
\]

**Anisotropy.** Let \(\varepsilon_c\) be the relative permittivity along the polar axis. The potential of the polarisation difference \(p(\mathbf x)\) obeys

\[
\varepsilon_0(\varepsilon_a\nabla_\perp^2+\varepsilon_c\partial_z^2)\phi=\partial_zp .
\]

Set \(z'=\kappa z\) with \(\kappa=\sqrt{\varepsilon_a/\varepsilon_c}\). Since \(\partial_z=\kappa\partial_{z'}\) and \(\varepsilon_c\kappa^2=\varepsilon_a\), this is an isotropic problem with permittivity \(\varepsilon_0\varepsilon_a\), polarisation \(\kappa p\) and aspect ratio \(\kappa l/r\). Returning to \(z\) gives another factor \(\kappa\):

\[
E_z=-\frac{\kappa^2Np}{\varepsilon_0\varepsilon_a}=-\frac{N(\kappa l/r)\,p}{\varepsilon_0\varepsilon_c}.
\]

**Energy.** Build up the difference as \(p=2P\lambda\), with \(\lambda\) running from 0 to 1. At fixed electrode potentials each increment costs minus the local field times the added dipole moment:

\[
-\int_0^1\left(E-\frac{2PN\lambda}{\varepsilon_0\varepsilon_c}\right)2PV\,d\lambda
=-2PEV+\frac{2P^2NV}{\varepsilon_0\varepsilon_c}.
\]

The second term is the depolarisation energy. Inserting the slender form of \(N\) cancels \(\varepsilon_c\) outside the logarithm:

\[
U_d=\frac{2P^2V\Lambda}{\varepsilon_0\varepsilon_a}\frac{r^2}{l^2},\qquad
\Lambda=\ln\frac{2\kappa l}{r}-1 .
\]

Neglecting the logarithmic shape factor means treating \(\Lambda\) as a constant; it need not equal one. The far electrode has been left out.

## 4. The critical nucleus

The total energy is

\[
W=-aEr^2l+brl+\frac{cr^4}{l},
\]
\[
a=\frac{4\pi P}{3},\qquad b=\frac{\pi^2\sigma}{2},\qquad c=\frac{4\pi P^2\Lambda}{3\varepsilon_0\varepsilon_a}.
\]

At fixed \(r<b/(aE)\), the energy has a minimum in \(l\):

\[
r(b-aEr)-\frac{cr^4}{l^2}=0\quad\Rightarrow\quad l^2=\frac{cr^3}{b-aEr}.
\]

At this length the terms \(rl(b-aEr)\) and \(cr^4/l\) are equal, so

\[
W_{\min}(r)=2\sqrt{c\,r^5(b-aEr)} .
\]

A growing needle must pass the maximum of this function. Differentiating \(br^5-aEr^6\) gives \(5b=6aEr\), thus

\[
r^*=\frac{5b}{6aE},\qquad b-aEr^*=\frac b6,\qquad l^*=\sqrt{\frac{6c}{b}}\,(r^*)^{3/2},
\]
\[
W^*=2r^*l^*\,\frac b6=\frac{b\,r^*l^*}{3}.
\]

This point is the saddle: lowest in length at fixed width, and highest along the path on which the length relaxes as the width grows. In units of \(br^*l^*\), the field, wall and depolarisation terms are \(-5/6\), \(1\) and \(1/6\). The depolarisation cost is the smallest of the three, yet it sets the length. Since \(r^*\propto E^{-1}\), we have \(l^*\propto E^{-3/2}\) and \(W^*\propto E^{-5/2}\).

## 5. The coercive field

Setting \(l^*=d\) gives \(r^*=(bd^2/6c)^{1/3}\), and therefore

\[
aE_c=\frac{5b}{6r^*}=\frac56\,(6b^2c)^{1/3}d^{-2/3}.
\]

Here \(6b^2c=2\pi^5\sigma^2P^2\Lambda/(\varepsilon_0\varepsilon_a)\). Dividing by \(a\) supplies the factor \(3/(4\pi P)\), and

\[
\boxed{E_c=\frac58(2\pi^2)^{1/3}\left(\frac{\sigma^2\Lambda}{\varepsilon_0\varepsilon_aP}\right)^{1/3}d^{-2/3}}
\]

The numerical prefactor is 1.689. A larger \(\varepsilon_a\) lowers the field because the surroundings screen the needle's charge sideways.

Above \(E_c\) the critical nucleus fits inside the film. Below \(E_c\) a needle reaches the far electrode before the summit of \(W_{\min}\). That does not by itself forbid switching, so two other geometric criteria are worth comparing.

**Zero energy.** Ask for the lowest field at which some needle of length \(d\) has \(W=0\). This requires \(aE=b/r+cr^2/d^2\). The minimum is at \(r^3=bd^2/(2c)\), which is \(3^{1/3}\) times the radius \(r^*\) at \(E_c\), and there \(aE=3b/(2r)\). Hence

\[
\frac{E}{E_c}=\frac{3/2}{5/6}\,3^{-1/3}=1.248 .
\]

**Contact.** A needle that touches the far electrode can become a through-going pillar, which has no depolarisation energy. The pillar energy \(2\pi rd\sigma-2PE\pi r^2d\) is largest at \(r_p=\sigma/(2PE)\); wider pillars expand. In needle units \(aEr_p/b=4/(3\pi)\equiv q\). Requiring the relaxed needle of radius \(r_p\) to have length \(d\) gives \(r_p^3=b(1-q)d^2/c\), so

\[
\frac{E}{E_c}=\frac{6q/5}{[6(1-q)]^{1/3}}=0.337 .
\]

This estimate ignores the taper of the needle. It also keeps the slender form with fixed \(\Lambda\), although in the 100 nm film of section 6 such a needle is only about five times longer than its base radius, so 0.337 is a rough value: with the exact \(N\) and the exact side area, the ratio at 100 nm falls to about 0.28 and the local exponent of this criterion is about \(-0.60\). In the slender form with constant \(\Lambda\), both criteria keep \(d^{-2/3}\), but the prefactor ranges over nearly a factor of four. The exponent is the firmer result.

## 6. A 100 nm film

The parameters are rough typical values for BaTiO\(_3\) near room temperature: \(P=26\) uC/cm\(^2\), \(\sigma=10\) mJ/m\(^2\), \(\varepsilon_a=3000\), \(\varepsilon_c=150\). Thus \(\kappa=\sqrt{20}=4.47\). Iterating \(\Lambda\) together with \(r^*\) at \(d=100\) nm gives \(\Lambda=3.20\), and in SI units

\[
a=1.089\ \mathrm{C/m^2},\qquad b=0.04935\ \mathrm{J/m^2},\qquad c=3.41\times10^7\ \mathrm{J/m^3}.
\]

The radius and field follow:

\[
r^*=\left(\frac{0.04935\times10^{-14}}{6\times3.41\times10^7}\right)^{1/3}\mathrm m=13.4\ \mathrm{nm},
\]
\[
E_c=\frac{5\times0.04935}{6\times1.089\times1.34\times10^{-8}}\ \mathrm{V/m}\simeq28\ \mathrm{kV/cm}=0.028\ \mathrm{MV/cm}.
\]

The needle is 7.5 times longer than its base radius, or 33 times in the stretched coordinate that enters \(\Lambda\). The slender form of \(N\) is 0.14% below the exact one.

**The barrier.** At this field

\[
W^*=\tfrac13br^*d=138\ \mathrm{eV}\simeq5300\,kT\quad(T=300\ \mathrm K).
\]

Thermal fluctuations will not supply such a nucleus. If a barrier of \(40\,kT\) is taken as an illustrative thermal criterion, \(W^*\propto E^{-5/2}\) gives

\[
E_{\rm th}=E_c\left(\frac{W^*}{40kT}\right)^{2/5}\simeq200\ \mathrm{kV/cm}.
\]

This field does not depend on \(d\): the lower \(E_c\) of a thicker film is compensated by its higher \(W^*\). The nucleus there has \(r\simeq1.9\) nm and \(l\simeq5.3\) nm, hardly slender, so 200 kV/cm is a scale and not a precise value. It also lies beyond the range of the model: in a Landau description of stress-free bulk BaTiO\(_3\) at 300 K the uniform state itself becomes unstable at an opposing field of roughly 130 to 150 kV/cm, and \(P\), \(\sigma\) and \(\varepsilon_a\) cease to be constant well before that. The number shows only that the thermal criterion needs a field far above \(E_c\).

Near \(E_c\), then, reversal in this model of a uniform film must start from reversed regions already present; in a real film, defects may also lower the barrier locally. If these seeds have a fixed length \(l_s\), setting \(l^*=l_s\) gives a field that does not depend on film thickness. The Kay-Dunn law needs seeds whose length grows in proportion to \(d\), or another mechanism that makes \(d\) the controlling length.

## 7. What the logarithm does

For a first estimate, let \(\Lambda\) vary slowly in the final formula. Since \(d/r^*\propto d^{1/3}\) at leading order, \(d\Lambda/d\ln d\simeq1/3\), and

\[
\frac{d\ln E_c}{d\ln d}\simeq-\frac23+\frac1{3\Lambda}\,\frac13=-\frac23+\frac{1}{9\Lambda}.
\]

This is \(-0.632\) at 100 nm. For comparison, the saddle conditions were solved numerically at \(l=d\) with the exact \(N\) and the exact side area of the half-spheroid. The constant-\(\Lambda\) column keeps \(\Lambda=3.20\); all material parameters are the same throughout.

| \(d\) (nm) | constant \(\Lambda\) (kV/cm) | full shape (kV/cm) | local exponent, full shape |
|---|---|---|---|
| 30 | 62.8 | 59.7 | −0.638 |
| 100 | 28.2 | 27.8 | −0.634 |
| 300 | 13.5 | 13.9 | −0.634 |
| 1000 | 6.1 | 6.5 | −0.636 |

The full dependence is slightly less steep than \(-2/3\), and the fields differ from the simple law by at most about 6% at these thicknesses. The estimate alone would make the exponent less steep towards thin films, where \(\Lambda\) is smaller, but the computed value at 30 nm is steeper than at 100 nm. The cause is the extra side area of a stubbier needle, which raises the field most in thin films: with the exact \(N\) but the slender area, the exponent is \(-0.616\) at 30 nm and \(-0.624\) at 100 nm. The close agreement of the estimate with \(-0.634\) is therefore partly a cancellation of two neglected effects.

## 8. Where the model is weakest

**The far electrode.** Summing its image charges at fixed \(r=13.4\) nm lowers the depolarisation energy by 5% when \(l=0.8d\) and by 20% when \(l=d\). These are changes of energy, not of \(E_c\). For a slender needle the image energy is \(P^2r^4/(\varepsilon_0\varepsilon_al)\) times a function of \(l/d\). For a criterion at a fixed ratio \(l/d\), small enough for the minimum in length to survive, it therefore respects the scaling of section 1 and changes only the prefactor. Closer to contact the attraction to the far electrode grows so steeply that the energy can no longer have a minimum in length; for the slender form with \(\Lambda=3.20\) this happens between \(l=0.8d\) and \(l=0.9d\). The condition \(l^*=d\) is thus an idealisation that belongs to the model without the far electrode.

**Linear response and wall width.** The needle's inner depolarisation field is 11 kV/cm. Beside the needle at half height, the side wall carries charge density \(2Pn_z\), where \(n_z\) is the axial component of its normal. This induces an in-plane polarisation of about \(0.15P\), so linear response is a fair first approximation there, not a precise one. Towards the tip the same estimate grows, to about \(0.3P\) at three quarters of the height, \(0.55P\) at nine tenths and beyond \(P\) near the tip itself. In a Landau description of bulk BaTiO\(_3\) the in-plane stiffness is lost at about \(0.3P\), so linear response fails beside roughly the upper quarter of the needle, which carries more than 40% of the wall charge. A wall about 1 nm wide, a rough value, is 7% of \(r^*\).

**Imperfect screening.** Suppose the compensating charge sits an effective distance \(\lambda_s\) inside each electrode. With film field \(F\) and electrode charge density \(Q=P+\varepsilon_0\varepsilon_cF\), the short-circuit condition \(Fd+2\lambda_sQ/\varepsilon_0=0\) gives

\[
F=-\frac{2\lambda_sP}{\varepsilon_0(d+2\lambda_s\varepsilon_c)} .
\]

For a rough \(\lambda_s=10\) pm, \(|F|=57\) kV/cm, twice \(E_c\). The two fields are equal already at \(\lambda_s=4.9\) pm. The field \(F\) opposes the initial polarisation and so assists reversal, but it cannot simply be subtracted from \(E_c\): the same \(\lambda_s\) leaves the charge at the needle's base partly uncompensated. At 4.9 pm and \(r=13.4\) nm this costs about 175 eV, half of the 344 eV gained from \(F\). With this term included, the applied field for \(l^*=d\) is about 17 kV/cm at 4.9 pm and reaches zero only near 10 pm.

**Beside a real film.** The permittivities above are bulk-like. A strained or clamped BaTiO\(_3\) film may have a much smaller \(\varepsilon_a\); at fixed \(\Lambda\), a tenfold reduction would raise \(E_c\) by \(10^{1/3}\simeq2.2\). The calculated field is about 3% of a rough breakdown field of 1 MV/cm, so breakdown does not limit this example. A nearer limit is the softening of the unswitched material in the opposing field: in a Landau description of bulk BaTiO\(_3\), \(\varepsilon_a\) rises by about 15% at 28 kV/cm and by about 50% at the 60 kV/cm of the 30 nm film, a change the table of section 7 leaves out. The assumption of ideal screening, in contrast, can fail badly in a device. In a gate stack, a series dielectric of thickness \(t\) and relative permittivity \(\varepsilon_i\) replaces \(2\lambda_s\) by \(t/\varepsilon_i\). For \(t=1\) nm and \(\varepsilon_i=10\) this is 100 pm, ten times the 9.7 pm at which the depolarising field equals \(E_c\). Unless trapped or mobile charge compensates the polarisation, the uniform starting state is then not a sound assumption, and the formula should not be used to predict the switching voltage of such a stack.
